# The 9-3 adhesion law of a monolayer on an oxide half-space

A two-dimensional channel material laid on an oxide is often held there without chemical bonds, by the balance of van der Waals attraction and short-range repulsion. Two quantities describe the contact: the work per area needed to lift the layer off, and the pressure needed to change its height by a small amount. Both come from the same interatomic forces, so they should be related. For Lennard-Jones forces and a uniform oxide the relation contains a pure number, 27.

## Assumptions and statement

The oxide fills the half-space below a flat face with $\rho$ sites per volume, spread uniformly. The monolayer is flat, infinitely thin and parallel to the face, with $n_s$ atoms per area at height $d$. Both bodies are rigid. A layer atom and an oxide site at distance $r$ have the energy

$$v(r)=4\epsilon\left[\left(\frac{\sigma}{r}\right)^{12}-\left(\frac{\sigma}{r}\right)^{6}\right],$$

and pair energies add. The energy is zero at infinite separation, so a bound layer has negative energy.

**Theorem.** The interaction energy per area is

$$U(d)=\frac{A}{d^9}-\frac{B}{d^3},\qquad A=\frac{4\pi\epsilon\rho n_s\sigma^{12}}{45},\qquad B=\frac{4\pi\epsilon\rho n_s\sigma^{6}}{6}.$$

It has one minimum, at $d_0=(2/5)^{1/6}\sigma$. With the adhesion energy $\Gamma=-U(d_0)>0$, the stiffness per area is

$$k=U''(d_0)=\frac{27\,\Gamma}{d_0^2}.$$

## Two lemmas

**Lemma 1 (integration over the oxide).** For a layer atom at height $d$,

$$\int\frac{dV}{r^{12}}=\frac{\pi}{45\,d^9},\qquad \int\frac{dV}{r^{6}}=\frac{\pi}{6\,d^3}.$$

*Proof.* Take a thin slice of oxide at vertical distance $z$ from the atom. A ring of radius $s$ in it has area $2\pi s\,ds$ and lies at distance $r=\sqrt{s^2+z^2}$. With $t=s^2+z^2$, $dt=2s\,ds$,

$$\int_0^\infty\frac{2\pi s\,ds}{(s^2+z^2)^p}=\pi\int_{z^2}^\infty t^{-p}\,dt=\frac{\pi}{(p-1)\,z^{2p-2}}.$$

For $p=6$ this is $\pi/(5z^{10})$, and for $p=3$ it is $\pi/(2z^4)$. The slices run from $z=d$ to infinity. Since $\int_d^\infty z^{-10}dz=1/(9d^9)$ and $\int_d^\infty z^{-4}dz=1/(3d^3)$, the results follow. $\square$

Each integration over one dimension lowers the power by one: 12 and 6 become 9 and 3 after three.

**Lemma 2 (two-power wells).** Let $U=A/d^m-B/d^n$ with $m>n>0$ and $A,B>0$. Then $U$ has one minimum $d_0$, and there

$$U''=\frac{mn\,\Gamma}{d_0^2},\qquad U'''=-\frac{mn(m+n+3)\,\Gamma}{d_0^3}.$$

*Proof.* The slope is

$$U'(d)=d^{-m-1}\left(nB\,d^{\,m-n}-mA\right).$$

The bracket increases with $d$ and changes sign once, from negative to positive, so there is one minimum. At it,

$$\frac{mA}{d_0^m}=\frac{nB}{d_0^n}\equiv C .$$

Hence $A/d_0^m=C/m$, $B/d_0^n=C/n$, and

$$\Gamma=\frac{C}{n}-\frac{C}{m}=\frac{(m-n)C}{mn}.$$

The second derivative is

$$U''(d_0)=\frac{m(m+1)A}{d_0^{m+2}}-\frac{n(n+1)B}{d_0^{n+2}}=\frac{C\,[(m+1)-(n+1)]}{d_0^2}=\frac{(m-n)C}{d_0^2}=\frac{mn\Gamma}{d_0^2}.$$

A third differentiation gives

$$U'''(d_0)=-\frac{C}{d_0^3}\left[(m+1)(m+2)-(n+1)(n+2)\right].$$

The bracket is $m^2-n^2+3(m-n)=(m-n)(m+n+3)$, and $(m-n)C=mn\Gamma$. $\square$

## Proof of the theorem

The oxide is uniform along the face, so every layer atom has the same energy wherever it sits. By Lemma 1 it is $4\epsilon\rho[\pi\sigma^{12}/(45d^9)-\pi\sigma^6/(6d^3)]$. Multiplication by $n_s$ gives $U(d)$. The minimum condition $9A/d_0^9=3B/d_0^3$ gives

$$d_0^6=\frac{3A}{B}=\frac{3\cdot 6}{45}\,\sigma^6=\frac25\,\sigma^6 .$$

Lemma 2 with $m=9$, $n=3$ gives $k=27\Gamma/d_0^2$. $\square$

Since $A/d_0^9=B/(3d_0^3)$, the adhesion energy is $\Gamma=2B/(3d_0^3)$. Substituting $B=\tfrac32\Gamma d_0^3$ and $A=\tfrac12\Gamma d_0^9$ removes the pair parameters:

$$U(d)=-\Gamma\left[\frac32\left(\frac{d_0}{d}\right)^3-\frac12\left(\frac{d_0}{d}\right)^9\right].$$

**Remark (a film instead of a half-space).** A uniform film of thickness $t$ is a half-space minus another whose face lies deeper by $t$, so $U_{\rm film}(d)=U(d)-U(d+t)$. For $t\gg d_0$ the missing attraction is a fraction $[d_0/(d_0+t)]^3$ of the whole, and the factor stays near 27. For $t\ll d$, $U_{\rm film}\approx -tU'(d)=t(9A/d^{10}-3B/d^4)$. This is a 10-4 law, and Lemma 2 gives the factor 40. The number 27 thus belongs to a thick, uniform body.

## Example: a generic layer on NiO(001)

The oxide is NiO, with a rough lattice constant of 0.42 nm. Its (001) planes, and neighbouring ions within them, are $b=0.21$ nm apart. Both ions are treated as equal sites, so $\rho=1/b^3=107.98$ nm$^{-3}$. The layer is a model with round parameters: $\epsilon=5$ meV, $\sigma=0.33$ nm, $n_s=30$ nm$^{-2}$. Then

$$B=\frac{4\pi(0.005)(107.98)(30)(0.33)^6}{6}=0.0438\ \text{eV nm},\qquad d_0=0.8584\times0.33=0.283\ \text{nm},$$

$$\Gamma=\frac{2\times0.0438}{3\times(0.2833)^3}=1.285\ \text{eV/nm}^2=0.206\ \text{J/m}^2,$$

$$k=\frac{27\times1.285}{(0.2833)^2}=432\ \text{eV/nm}^4=69\ \text{GPa/nm}.$$

The adhesion is 43 meV per layer atom. As a test of the theorem, the pair energy was integrated numerically over the half-space and the minimum and curvature were located on that curve; $kd_0^2/\Gamma$ came out as 27.0000.

## Where the face lies, and what atomic planes change

A crystal has planes, not a continuous density. Each plane stands for a slab of thickness $b$ centred on it, so the continuum face lies $b/2$ above the top plane. A layer at height $h$ above the top plane has $d=h-b/2$. The slice integrals of Lemma 1, with $\rho b$ sites per area in each plane, give

$$U_{\rm pl}(h)=4\pi\epsilon\rho b\,n_s\sum_{j=0}^{\infty}\left[\frac{\sigma^{12}}{5z_j^{10}}-\frac{\sigma^6}{2z_j^4}\right],\qquad z_j=h+jb .$$

As $b\to0$ at fixed $\rho$ the sum becomes the integral of Lemma 1. With planes $\sigma/100$ apart the numerical factor, measured from the face, is 26.995. With a single plane, and the height measured from that plane, the factor is 40.000, as Lemma 2 requires for the powers 10 and 4.

For the NiO spacing, with all pair parameters unchanged, the continuum is a poor approximation:

- The continuum puts the layer at $h=d_0+b/2=0.388$ nm above the top plane. The planes put it at 0.325 nm.
- The adhesion energy from planes is 0.301 J/m$^2$, or 1.46 times the continuum value.
- The stiffness from planes is 103 GPa/nm, or 1.49 times the continuum value.

The inward shift can be derived. The force terms fall as $z^{-q}$, with $q=11$ for repulsion and $q=5$ for attraction. Averaging $z^{-q}$ over a slab centred at $z_j$ and dividing by its value at the centre gives

$$1+\sum_{l\ge1}\frac{q(q+1)\cdots(q+2l-1)}{(2l+1)!}\left(\frac{b}{2z_j}\right)^{2l}.$$

Odd terms cancel by symmetry, and the rest are positive. The continuum therefore overstates both forces. The excess is greater for the larger $q$ and for the nearest slab, on which the repulsion depends more heavily than the attraction does. Replacing slabs by planes thus removes a larger fraction of the repulsion. At the height where the continuum forces balance, the planes still attract, and the layer moves in.

The factor changes too. Measured from the top plane, $kh^2/\Gamma=36.2$; measured from the face, $k(h-b/2)^2/\Gamma=16.6$. Someone who knows the adhesion energy and the height above the top plane of this model crystal, and inserts them into $27\Gamma/h^2$, obtains 0.745 of its stiffness, an underestimate of 25 per cent. Using the height above the face instead overestimates it by a factor of $27/16.6\approx1.6$. The theorem is exact for its half-space, but here $b$ is comparable with $d_0$.

The planes are still smooth sideways. In a sum over individual sites, moving an atom at fixed $h$ between a position above a site and one above a hollow changes its energy by 4.4 meV. This is about 7 per cent of the 63 meV adhesion per atom from planes.

## Screening inside the oxide

Pair additivity ignores the fact that oxide sites polarize one another. To size this, compare two energies of a fluctuating dipole $p$ normal to the face at height $h_d$ above a continuous dielectric of relative permittivity $K$, in Gaussian units.

*Image energy.* Outside the dielectric, a charge $q$ is joined by an image $-\beta q$ at its mirror point. Inside, the field is that of a charge $\tau q$ at the original point. Continuity of the potential at the face requires $1-\beta=\tau$, and continuity of the normal displacement requires $1+\beta=K\tau$. Thus $\beta=(K-1)/(K+1)$. The image of a normal dipole is a parallel dipole $\beta p$ at distance $2h_d$, with field $2\beta p/(2h_d)^3$ at the original. The energy, with the factor $\tfrac12$ of an induced response, is $-\beta p^2/(8h_d^3)$.

*Pairwise energy.* A site of polarizability $\alpha_s$ in the bare dipole field gains $-\tfrac12\alpha_sE^2$, where $E^2=p^2(1+3c^2)/r^6$ and $c$ is the cosine of the angle from the normal. Over the half-space,

$$\int E^2dV=2\pi p^2\int_0^1dc\,(1+3c^2)\int_{h_d/c}^\infty\frac{dr}{r^4}=\frac{2\pi p^2}{3h_d^3}\int_0^1(c^3+3c^5)\,dc=\frac{\pi p^2}{2h_d^3}.$$

The pairwise energy is $-\pi\rho\alpha_sp^2/(4h_d^3)$. For cubic sites take the Lorentz local field, so that the polarization is $P=\rho\alpha_s(E+4\pi P/3)$. With $K-1=4\pi P/E$ this gives $4\pi\rho\alpha_s/3=(K-1)/(K+2)$, and the pairwise energy becomes $-\tfrac{3}{16}\frac{K-1}{K+2}\,p^2/h_d^3$.

The ratio of the image energy to the pairwise energy is

$$f=\frac23\,\frac{K+2}{K+1}.$$

For a dipole parallel to the face both energies are halved, so $f$ is the same. The dispersion energy is a positively weighted sum over imaginary frequencies, along which the electronic $K$ falls from its optical value to 1 and $f$ rises to 1. Taking the rough optical value $K=5$ throughout gives $f=0.778$, the largest reduction within this estimate for that $K$; the slow response of the ions is left out. The bound moves with $K$: an optical value of 5.7 would give $f=0.766$.

Replace $B$ by $fB$ and hold the repulsion $A$ fixed. From $d_0^6=3A/B$ and $\Gamma=2B/(3d_0^3)$,

$$d_0\propto f^{-1/6},\qquad \Gamma\propto f^{3/2},\qquad k\propto\Gamma/d_0^2\propto f^{11/6}.$$

At the bound, $d_0$ grows by 4 per cent, $\Gamma$ falls to 0.69 and $k$ to 0.63 of its value. The powers 9 and 3 are unchanged, so the factor 27 survives. If $\epsilon$ and $\sigma$ were fitted to a measured adhesion, part of this correction would already be in them.

## Temperature, gate charge and ionic field

Let the layer bend, with rigidity $D$, in the harmonic well. A ripple of wave number $q$ has stiffness $Dq^4+k$ per area, and classical equipartition gives

$$\langle u^2\rangle=\int\frac{d^2q}{(2\pi)^2}\frac{k_BT}{Dq^4+k}=\frac{k_BT}{4\pi}\int_0^\infty\frac{dy}{Dy^2+k}=\frac{k_BT}{8\sqrt{Dk}},\qquad y=q^2 .$$

At 350 K, $k_BT=30.2$ meV. With $D=1$ eV the rms displacement is 13.5 pm, or 4.8 per cent of $d_0$. In equilibrium the mean force of the oxide vanishes, so to leading order $k\langle u\rangle+\tfrac12U'''\langle u^2\rangle=0$. Lemma 2 gives $U'''=-405\,\Gamma/d_0^3$, hence

$$\langle u\rangle=\frac{405}{2\cdot27}\frac{\langle u^2\rangle}{d_0}=\frac{7.5\,\langle u^2\rangle}{d_0}=4.8\ \text{pm},$$

an outward shift. It is a rough figure: to first order the local curvature changes by the fraction $15u/d_0$, about 0.7 at one rms displacement. The stiffness $k$ describes the bottom of the well, and the well is far from harmonic over the thermal range.

A gate below the oxide pulls on the charge in the channel. If the field vanishes above a sheet of charge density $\sigma_c$ and is $\sigma_c/\varepsilon_0$ just below it, the sheet feels the mean of the two, and the pressure is $\sigma_c^2/(2\varepsilon_0)$. For $10^{13}$ charges per cm$^2$ this is 14.5 MPa, which moves the layer by $0.0145/69.3$ nm, or 0.2 pm.

The alternating charges of NiO(001) also polarize the layer. With formal charges $\pm2e$ on an unrelaxed lattice, the rms field at $h=0.325$ nm is 1.2 V/nm. A polarizability volume of 0.001 nm$^3$ per atom then gives 0.5 meV of binding, under 1 per cent of the adhesion from planes.

## The model beside real contacts

Layered channels on oxides adhere with roughly a few tenths of a J/m$^2$, and the model values of 0.21 and 0.30 J/m$^2$ lie in that range because the pair parameters were chosen to put them there. They do not predict the adhesion of a particular material on NiO. Two changes of $\Gamma$ and $k$ were computed here: the atomic planes raise both by nearly half, and screening lowers the continuum values by at most 31 and 37 per cent within its estimate at $K=5$ (33 and 39 per cent at $K=5.7$). They act in opposite directions, but they were computed separately and their product is not a corrected result.

Real devices also break the assumption of flat, clean contact. If a fraction $c$ of the area sits at $d_0$ and the rest is too far away to interact, the mean adhesion and the mean stiffness are both multiplied by $c$, and the factor 27 between them is kept. If instead a contaminant holds the whole layer at $2d_0$, the remaining binding is slightly below $\tfrac32\cdot\tfrac18=\tfrac{3}{16}$ of $\Gamma$. The layer is then not at the minimum of $U$, and $27\Gamma/d_0^2$ no longer gives its stiffness. In the NiO model, with the layer resting in its own van der Waals well, the relation gives a rough estimate of the stiffness: 25 per cent too low with the height above the top plane, and about 60 per cent too high with the height above the face. These errors change with the plane spacing and with $\sigma$, so they do not carry over to other contacts. The factor also depends on the assumed repulsion: by Lemma 2 the number 27 is $9\times3$, and the 9 comes from the $r^{-12}$ term, a convenient form that real contacts need not follow.

## Numbers as computed

```
INPUTS
pair well depth eps = 5.0 meV
pair length sigma = 0.33 nm
monolayer density n_s = 30 per nm^2
NiO lattice constant (rough) = 0.42 nm
plane and site spacing = 0.21 nm
site density rho = 107.98 per nm^3
CONTINUUM 9-3 LAW
repulsion coefficient A = 7.5439e-06 eV nm^7
attraction coefficient B = 0.04381 eV nm
d0/sigma = 0.85837
equilibrium height d0 = 0.2833 nm
adhesion energy Gamma = 1.2850 eV/nm^2 = 0.2059 J/m^2
adhesion per layer atom = 42.83 meV
stiffness k = 432.41 eV/nm^4 = 69.28 GPa/nm
k d0^2/Gamma from quadrature = 27.0000
same from planes sigma/100 apart = 26.9951
same for a single plane = 40.0000
DISCRETE NiO(001) PLANES, SAME PAIR PARAMETERS
height above top plane h = 0.3247 nm
continuum prediction of h = 0.3883 nm
adhesion energy = 0.3008 J/m^2
adhesion, discrete/continuum = 1.461
stiffness = 103.36 GPa/nm
stiffness, discrete/continuum = 1.492
k h^2/Gamma, h from top plane = 36.23
k (h-spacing/2)^2/Gamma, from face = 16.59
27 Gamma/h^2 over true discrete k = 0.745
top-to-hollow energy change at fixed h = 4.355 meV/atom
SCREENING BOUND
optical permittivity (rough) = 5.0
attraction factor f = 0.7778
d0 factor = 1.0428
Gamma factor = 0.6859
k factor = 0.6308
TEMPERATURE, GATE AND IONIC FIELD
temperature = 350 K, kT = 30.16 meV
bending rigidity = 1.0 eV
rms thermal displacement = 13.46 pm
rms displacement/d0 = 0.0475
mean outward thermal shift = 4.80 pm
sheet density = 1.0e+13 per cm^2
gate pressure = 14.50 MPa
shift by gate pressure = 0.209 pm
formal ion charge = 2 e
polarizability volume = 0.0010 nm^3
rms ionic field at h = 1.191 V/nm
polarization energy = 0.493 meV/atom
discrete-plane adhesion per atom = 62.58 meV
```
